\section*{Coherency Strain and the Miscibility Gap of Epitaxial InGaN}

\section{A layer that splits in two}

Take an alloy layer with solute fraction $x=1/2$, grown on a thick crystal of the pure host. The larger solute atoms would expand the layer, but its in-plane lattice constant is held at that of the substrate. With constant stiffness and a misfit proportional to $x$, the elastic energy per mixed atom is $Ax^2$. Let the energy of mixing be $\Omega x(1-x)$ with $\Omega>0$, so that unlike neighbours are unfavourable.

Now let the layer divide into two sublayers stacked along the growth direction, one richer by $\delta$ and the other poorer by $\delta$, both keeping the same in-plane lattice constant. The two averages are
\begin{align}
\tfrac12\sum_\pm \Omega(x\pm\delta)(1-x\mp\delta)&=\Omega x(1-x)-\Omega\delta^2,\\
\tfrac12\sum_\pm A(x\pm\delta)^2&=Ax^2+A\delta^2 .
\end{align}
Splitting gains $\Omega\delta^2$ and costs $A\delta^2$. If $A>\Omega$, it does not pay even at zero temperature. Separation is not forbidden; the shared in-plane lattice constant makes each composition difference cost elastic energy. At constant stiffness this cost comes from the coherency of the sublayers with one another, not from the choice of substrate, as shown below.

In this special case strain merely replaces $\Omega$ by $\Omega-A$. The miscibility gap shrinks but stays symmetric about $x=1/2$. Stiffness that varies with composition can skew the gap, as shown below; so can a misfit too large for this quadratic energy.

\section{Free energy of the relaxed alloy}

For In$_x$Ga$_{1-x}$N, $x$ is the fraction of cation sites occupied by In. Energies are per cation, in eV. In the mean-field regular solution the cations occupy their sites at random. If each cation has $z$ cation neighbours and the pair energies are $E_{ij}$, the energy relative to the separated compounds is
\begin{align}
&\tfrac z2\left[x^2E_{II}+2x(1-x)E_{IG}+(1-x)^2E_{GG}-xE_{II}-(1-x)E_{GG}\right]\nonumber\\
&\quad=\tfrac z2x(1-x)\left[2E_{IG}-E_{II}-E_{GG}\right]\equiv\Omega x(1-x),
\end{align}
because $x^2-x=(1-x)^2-(1-x)=-x(1-x)$. Here $\Omega$ includes the local bond distortion of an alloy free to choose its mean lattice constant. It excludes macroscopic misfit energy, which would otherwise be counted twice.

The number of arrangements of $N$ cations is $N!/[(xN)!\,((1-x)N)!]$. Stirling's formula $\ln N!\simeq N\ln N-N$ gives the entropy, and hence
\begin{equation}
f=\Omega x(1-x)+kT\left[x\ln x+(1-x)\ln(1-x)\right].
\end{equation}
Two derivatives give
\begin{align}
f'&=\Omega(1-2x)+kT\ln\frac{x}{1-x},\\
f''&=-2\Omega+\frac{kT}{x(1-x)} .
\end{align}
The bulk spinodal $f''=0$ is $kT=2\Omega x(1-x)$, with maximum $kT_c=\Omega/2$ at $x=1/2$.

\section{Elastic energy of a clamped layer}

The film is a (0001) wurtzite layer with hexagonal stiffnesses $C_{ij}$. Its in-plane strains are fixed at $e_1=e_2=e$, and its surface normal is free of stress. Shear strains do not couple to $e$ and vanish at the minimum. The energy density is
\begin{equation}
u=(C_{11}+C_{12})e^2+2C_{13}e\,e_3+\tfrac12C_{33}e_3^2 .
\end{equation}
Setting $\partial u/\partial e_3=2C_{13}e+C_{33}e_3=0$ gives $e_3=-2C_{13}e/C_{33}$. The last two terms become $-4C_{13}^2e^2/C_{33}+2C_{13}^2e^2/C_{33}$, so
\begin{equation}
u=Ye^2,\qquad Y=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}} .
\end{equation}

Let the relaxed lattice constant be $a(x)=a_0(1+\eta x)$, with the same relative misfit $\eta$ along both axes. Consider a stack of equally thick layers $x_i$, coherent with one another, with constant $Y$ and small misfit. If their common in-plane strain relative to GaN is $\epsilon$, the mean energy density is $Y\langle(\epsilon-\eta x_i)^2\rangle$. For a free, unbent stack, minimisation gives $\epsilon=\eta\bar x$ and Cahn's coherency energy,
\begin{equation}
u_{\rm free}=Y\eta^2\langle(x_i-\bar x)^2\rangle .
\end{equation}
A substrate matched to composition $x_s$ instead imposes $\epsilon=\eta x_s$. Writing $x_i-x_s=(x_i-\bar x)+(\bar x-x_s)$, and noting that the cross term averages to zero,
\begin{equation}
u_{\rm sub}=u_{\rm free}+Y\eta^2(\bar x-x_s)^2 .
\label{eq:substrate}
\end{equation}
The additional term depends on the mean composition alone, which redistribution of atoms within the film leaves unchanged. At constant stiffness and small misfit the resistance to unmixing is therefore the same on every substrate. It also survives if dislocations at the substrate release the mean strain, provided the layers remain coherent with one another.

\section{Spinodal and coexistence}

Let $w(x)$ be the elastic energy per cation of a clamped layer and $g=f+w$. For layers stacked along the growth direction, each layer has its in-plane strain prescribed and its normal stress zero, so their energies add. Gradient energy is neglected, which restricts the result to long composition waves. At fixed mean composition,
\begin{equation}
\tfrac12[g(x+\delta)+g(x-\delta)]-g(x)=\tfrac12g''(x)\delta^2+O(\delta^4).
\end{equation}
The limit of stability against such a split is $g''=0$:
\begin{equation}
\boxed{\,kT_s(x)=x(1-x)\left[2\Omega-w''(x)\right]\,}
\label{eq:spinodal}
\end{equation}
Below $T_s$ the layer is unstable to a small split. A negative $T_s$ is not a temperature: it says that $g''>0$ for every $T\ge0$.

For coexistence, put a fraction $\phi$ of the cations in layers of composition $x_2$ and the rest in $x_1$. Minimise
\begin{equation}
\phi g(x_2)+(1-\phi)g(x_1)-\lambda[\phi x_2+(1-\phi)x_1-\bar x].
\end{equation}
The derivatives with respect to $x_1$, $x_2$ and $\phi$ give
\begin{equation}
g'(x_1)=g'(x_2)=\lambda=\frac{g(x_2)-g(x_1)}{x_2-x_1},
\end{equation}
the common-tangent rule. It fixes the binodal, the outer boundary of the gap. Between binodal and spinodal a layer survives small composition waves along the growth direction but can lower its free energy by splitting into layers of the two binodal compositions. Tilted waves, considered near the end, can cost less elastic energy and need a separate test.

\section{Constant stiffness: lowering without skew}

With cation volume $v$ and $A=vY\eta^2$, the small-misfit energy is
\begin{equation}
w=A(x-x_s)^2=-Ax(1-x)+A(1-2x_s)x+Ax_s^2 .
\end{equation}
Constant and linear terms change neither the spinodal nor the compositions joined by a common tangent. What remains is a regular solution with $\Omega\to\Omega-A$:
\begin{equation}
kT_s=2x(1-x)(\Omega-A),\qquad kT_c=\frac{\Omega-A}{2}\quad(A<\Omega).
\end{equation}
The symmetric binodal obeys $kT\ln[x/(1-x)]=(\Omega-A)(2x-1)$. For $A\ge\Omega$ layers stacked along the growth direction have no gap at positive temperature.

With $\Omega=0.26$ eV and a weak coherency energy $A=0.10$ eV, $kT_c=0.08$ eV, or 928 K, against 1509 K without strain. At 700 K the binodal compositions are 0.115 and 0.885, which add up to one.

\section{Varying stiffness: a source of skew}

Let $Y(x)=Y_0+Y_1x$, still at small misfit. Differentiating $w=v\eta^2Y(x)(x-x_s)^2$ gives
\begin{align}
w''&=v\eta^2[2Y(x)+4Y_1(x-x_s)],\label{eq:curv}\\
w'''&=6v\eta^2Y_1 .
\end{align}
The substrate now affects the size of the curvature, but not its slope. A solute that softens the crystal ($Y_1<0$) makes the elastic penalty smaller on the solute-rich side.

On the pure host, $x_s=0$. With $A=vY_0\eta^2$ and $s=-Y_1/Y_0$,
\begin{equation}
w=Ax^2(1-sx),\qquad w''=2A(1-3sx).
\end{equation}
Put $B=\Omega-A$ and $D=3As$. Then $kT_s=2x(1-x)(B+Dx)$, and its maximum satisfies
\begin{align}
0&=(1-2x)(B+Dx)+x(1-x)D\nonumber\\
&=B+2(D-B)x-3Dx^2 .
\end{align}
For $B>0$ and $B+D>0$ the right side is positive at $x=0$ and equals $-(B+D)<0$ at $x=1$, so a maximum lies between. Since $(D-B)^2+3BD=D^2+BD+B^2$, it is
\begin{equation}
x_c=\frac{D-B+\sqrt{D^2+BD+B^2}}{3D}
=\frac12+\frac{D}{8B}+O(D^2/B^2).
\end{equation}
The expansion uses $\sqrt{D^2+BD+B^2}=B+D/2+3D^2/(8B)+\dots$

In the weak model with $s=0.40$, $B=0.16$ eV and $D=0.12$ eV. The square root is 0.2433 eV and $x_c=(-0.04+0.2433)/0.36=0.565$, with $T_c=1299$ K. For an equally strong stiffening, $s=-0.40$, the critical point is at $x_c=0.377$ and 626 K. The difference in temperature follows from $w''$: at $x=1/2$ it is 0.08 eV for the softer solute, 0.20 eV at constant stiffness and 0.32 eV for the stiffer one.

\section{InGaN on GaN}

The following inputs are rough, rounded material values: $\Omega=0.26$ eV, $\eta=0.11$ and $v=23$ \AA$^3$. The stiffnesses $(C_{11},C_{12},C_{13},C_{33})$ are $(390,140,100,400)$ GPa for GaN and $(220,120,90,220)$ GPa for InN. Thus
\begin{align}
Y_{\rm GaN}&=530-\frac{2(100)^2}{400}=480\ {\rm GPa},\\
Y_{\rm InN}&=340-\frac{2(90)^2}{220}=266\ {\rm GPa},
\end{align}
and $s=1-266.4/480=0.445$, with $Y$ taken as linear in $x$. The coherency energy with the GaN stiffness is
\begin{equation}
A=vY_{\rm GaN}\eta^2=0.834\ {\rm eV}=3.21\,\Omega .
\end{equation}
With the InN stiffness it is 0.463 eV, still $1.78\,\Omega$. Either constant-stiffness model removes the gap altogether.

At such a misfit the strain should refer to the relaxed alloy. It is $e=(a_0-a)/a=-\eta x/(1+\eta x)$, and the relaxed volume is $v(1+\eta x)^3$. Multiplying volume by energy density,
\begin{align}
w&=Ax^2(1+\eta x)(1-sx)\nonumber\\
&=A[x^2+(\eta-s)x^3-\eta s x^4],\\
w''&=A[2+6(\eta-s)x-12\eta s x^2].
\end{align}
With the numbers inserted, $w''=0.834\,[2-2.01x-0.587x^2]$ eV, which falls steadily with $x$. At $x=0.5$ it is 0.707 eV, more than $2\Omega=0.52$ eV, so that no spinodal exists there; without strain this composition has the highest spinodal temperature, 1509 K.

Instability against a split along the growth direction requires $w''<2\Omega$, which holds for $x>0.585$. The film's critical point is at $x_c=0.822$ and $T_c=953$ K. In this version of the model the maximum spinodal temperature is 37\,\% lower than in the unstrained alloy, and it has moved far to the In-rich side. The size of the reduction is not robust: four elastic variants compared below give between about 23\,\% and 52\,\%, and a strain measure that stiffens more strongly under compression gives 83\,\%. These numbers also assume a film that stays coherent with GaN at about 8\,\% compression, which real films do not do beyond roughly a monolayer; see the last subsection.

It may seem odd that a gap survives when $A>\Omega$ with either end member's stiffness. Equation \eqref{eq:curv} shows why. At $x=1$, $x_s=0$, its bracket is $2(266.4)-4(213.6)=-322$ GPa. Adding In to a layer also softens it, and near InN this effect makes the elastic energy concave. A concave energy favours splitting.

In the large-misfit formula $w''$ changes sign at $x=0.805$; with the Green and logarithmic strains introduced below the sign change moves to 0.75 and 0.86. Beyond this composition strain raises the spinodal temperature: at $x=0.9$ it is 792 K in the film and 543 K in the bulk. The statement that epitaxial strain lowers the spinodal is therefore true here of the maximum and of compositions below 0.805, but not of the In-rich end.

At 800 K the boundaries are as follows.
\begin{center}
\begin{tabular}{lcc}
 & Binodal $x$ & Spinodal $x$\\
Unstrained & 0.028, 0.972 & 0.157, 0.843\\
On GaN & 0.667, 0.939 & 0.738, 0.898
\end{tabular}
\end{center}
In this version of the model the film's gap is narrower and centred near $x=0.80$, and alloys between 0.843 and 0.898 lie outside the unstrained spinodal but inside the strained one. These boundaries depend on the strain measure: with logarithmic strain, compared below, the film's critical temperature is 723 K and it has no gap at 800 K.

\section{How far the result can be trusted}

\subsection*{The strain measure}

At $x=0.8$ the film is compressed by about 8\,\%. Linear elasticity does not say which strain measure should enter the quadratic energy. With stretch $\lambda=1/(1+\eta x)$, the choices $\lambda-1$, $\ln\lambda$ and $(\lambda^2-1)/2$ (Green strain) agree at small misfit. To next order,
\begin{align}
(\lambda-1)^2&\simeq\eta^2x^2(1-2\eta x),\\
(\ln\lambda)^2&\simeq\eta^2x^2(1-\eta x),\\
\tfrac14(\lambda^2-1)^2&\simeq\eta^2x^2(1-3\eta x).
\end{align}
Multiplication by the volume factor $1+3\eta x$ and by $1-sx$ gives $w\simeq Ax^2[1+(m\eta-s)x]$, with $m=1,2,0$ respectively. A larger $m$ offsets more of the softening. The full calculations follow this order: $T_c$ is 723 K for logarithmic strain, 953 K for $\lambda-1$ and 1165 K for Green strain.

Interpolating the separate $C_{ij}$ linearly, instead of $Y$, gives 1147 K. Over these four variants the onset of instability lies between $x=0.517$ and 0.661, and $x_c$ between 0.795 and 0.853. The In-rich critical temperature is thus uncertain by hundreds of kelvin from the elastic model alone. The variants change one choice at a time, so their range is not a bound. All four variants agree that $T_c$ is below the bulk value, that $x_c$ exceeds $1/2$, and that an alloy with $x=0.2$ has no spinodal.

The three strain measures all stiffen only weakly under compression. Used in a quadratic energy under hydrostatic pressure, Green strain, $\lambda-1$ and $\ln\lambda$ imply a pressure derivative of the bulk modulus $B'=0$, 1 and 2, whereas the values usually quoted for GaN and InN are near 4. The Eulerian strain $(1-\lambda^{-2})/2$ gives $B'=4$ and corresponds to $m=4$, which almost cancels $s$. With it and linear $Y$, the onset moves to $x=0.83$, the critical point to $x_c=0.92$ and $T_c=254$ K, and $w''$ changes sign only at $x=0.98$. Biaxial strain is not hydrostatic, so $B'$ does not select the measure; third-order elastic constants would be needed for that. The In-rich gap may, however, lie far below the range of the four variants.

\subsection*{Other directions of the composition wave}

Layers along the $c$ axis need not be the cheapest. For a bulk wave along the unit vector $\mathbf n$, let the composition deviate by $\Delta$, and let $\eta\Delta\,\mathbf p$ be the strain amplitude, so that the elastic strain is $\eta\Delta[(n_ip_j+n_jp_i)/2-\delta_{ij}]$. With constant stiffness and summed repeated indices, define $K=C_{iijj}$, $t_i=C_{ijkk}n_j$ and $\Gamma_{ik}=C_{ijkl}n_jn_l$. The energy density is
\begin{equation}
\eta^2\Delta^2\left[\tfrac12K-\mathbf p\cdot\mathbf t+\tfrac12\mathbf p\cdot\Gamma\mathbf p\right].
\end{equation}
The minimum, at $\mathbf p=\Gamma^{-1}\mathbf t$, replaces $Y$ by
\begin{equation}
Y(\mathbf n)=\tfrac12\left(K-\mathbf t\cdot\Gamma^{-1}\mathbf t\right).
\end{equation}
This needs $C_{44}$ as well, taken as 100 GPa for GaN and 50 GPa for InN. The softest direction lies $52^\circ$ from $c$ in GaN, with 382 GPa, and $60^\circ$ in InN, with 202 GPa. The corresponding coherency energies, 0.663 and 0.352 eV, still exceed $\Omega$. At constant stiffness, then, tilting the wave does not restore the bulk instability. With varying stiffness a tilted wave also couples to the mean film strain, and this estimate does not cover that case.

\subsection*{Surfaces, defects and growth}

A lateral composition wave near a free surface can relax by deforming the surface, which can lower its elastic cost below the bulk value. The layer result is no guarantee against that form of decomposition. The In-rich instability also needs the full mean compression. An energy-balance estimate for misfit dislocations at 6 to 8\,\% strain gives a critical thickness of the order of one monolayer, too thin for the long composition waves assumed here. If the film relaxes its mean strain but stays internally coherent, then $x_s=\bar x$ and $w''=2A(1+\eta x)(1-sx)$ at the mean composition. This exceeds 1.0 eV for all $x$, about twice $2\Omega$ or more, so no spinodal remains. The film boundaries above therefore describe an idealised coherent layer, not a thick In-rich film on GaN. The electrostatic energy of the polarisation steps between (0001) layers is also omitted; unscreened, and with rough piezoelectric constants, it adds about 0.08 eV to the curvature and lowers $T_c$ from 953 K to about 830 K. Dislocations between In-rich and In-poor regions would break their coherency and relieve some or all of the penalty derived here, at the cost of their own energy. Finally, the spinodal describes thermodynamic stability; it does not give the rate at which cations move during growth.

The numerical output below lists the inputs and the main results.

\section*{Table of computed values}
\begin{verbatim}
Input Omega = 0.26 eV per cation; misfit = 0.11
Input volume = 23 cubic angstrom per cation
Input stiffness GaN: c11=390, c12=140, c13=100, c33=400, c44=100 GPa
Input stiffness InN: c11=220, c12=120, c13=90, c33=220, c44=50 GPa
Biaxial modulus Y: GaN 480.0, InN 266.4 GPa
Coherency energy A: GaN Y 0.834, InN Y 0.463 eV
Ratio A/Omega: GaN Y 3.21, InN Y 1.78
Softening s = 1 - Y_InN/Y_GaN = 0.445
Bulk critical point: x = 0.500, T = 1509 K
Film critical point: x = 0.822, T = 953 K
Film instability possible only above x = 0.585
Strain raises T_s above x = 0.805
x = 0.2: w'' = 1.313 eV, T_s film -1472 K, bulk 965 K
x = 0.5: w'' = 0.707 eV, T_s film -542 K, bulk 1509 K
x = 0.7: w'' = 0.254 eV, T_s film 648 K, bulk 1267 K
x = 0.8: w'' = 0.013 eV, T_s film 941 K, bulk 965 K
x = 0.9: w'' = -0.238 eV, T_s film 792 K, bulk 543 K
Comparison temperature = 800 K
Bulk binodal x = 0.028, 0.972
Bulk spinodal x = 0.157, 0.843
Film binodal x = 0.667, 0.939
Film spinodal x = 0.738, 0.898
engineering strain: x_c = 0.822, T_c = 953 K, onset x = 0.585
logarithmic strain: x_c = 0.853, T_c = 723 K, onset x = 0.661
Green strain: x_c = 0.795, T_c = 1165 K, onset x = 0.517
interpolated C_ij: x_c = 0.829, T_c = 1147 K, onset x = 0.582
Softest bulk wave, GaN: 381.8 GPa at 51.7 deg from c, energy 0.663 eV
Softest bulk wave, InN: 202.4 GPa at 59.8 deg from c, energy 0.352 eV
Weak model: A = 0.10 eV, |s| = 0.40
Weak, constant Y: x_c = 0.500, T_c = 928 K
Weak, constant Y, binodal at 700 K: x = 0.115, 0.885
Weak, softer solute: x_c = 0.565, T_c = 1299 K
Weak, stiffer solute: x_c = 0.377, T_c = 626 K
\end{verbatim}
